# The Load That Maximizes the Read Voltage of a Magnetic Resistor: verification in Python

```python
# RESULT UNDER TEST
# A junction of resistance R_P or R_AP > R_P is in series with a load R_L
# across a fixed supply V. The difference of the two junction voltages is
# largest at R_L = sqrt(R_P*R_AP), where it equals
# V*(sqrt(R_AP)-sqrt(R_P))/(sqrt(R_AP)+sqrt(R_P)).
# TMR = R_AP/R_P - 1.  All internal quantities are in SI units.
# The tests solve Kirchhoff's equations as a linear system and maximize
# numerically; the derived formulas are the other side of each comparison.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def node_voltage(supply, junction, load, transistor=0.0):
    """Voltage of the node between load and cell, from circuit equations.
    Unknowns: current, voltage below junction, voltage above junction."""
    matrix = np.array([[load, 0.0, 1.0],
                       [-junction, -1.0, 1.0],
                       [-transistor, 1.0, 0.0]])
    return np.linalg.solve(matrix, np.array([supply, 0.0, 0.0]))[2]


def window(supply, r_p, r_ap, load, transistor=0.0):
    return (node_voltage(supply, r_ap, load, transistor)
            - node_voltage(supply, r_p, load, transistor))


def best_load(function, guess):
    """Numerical maximum of function(load), searched on a log scale."""
    found = minimize_scalar(lambda x: -function(guess * np.exp(x)),
                            bounds=(-4.0, 5.0), method="bounded",
                            options={"xatol": 1e-9})
    return guess * np.exp(found.x), -found.fun


# ---------- general tests over a wide range of resistance ratios ----------
for ratio in (1.05, 1.5, 2.5, 6.0, 40.0):
    low, high = 1000.0, 1000.0 * ratio
    load_num, window_num = best_load(
        lambda x: window(1.0, low, high, x), low)
    assert abs(load_num / np.sqrt(low * high) - 1) < 1e-4
    root = np.sqrt(ratio)
    assert abs(window_num / ((root - 1) / (root + 1)) - 1) < 1e-8
    assert abs(window_num / np.tanh(np.log(ratio) / 4) - 1) < 1e-8
    factors = np.logspace(-3, 3, 301)
    scan = np.array([window(1.0, low, high, f * np.sqrt(low * high))
                     for f in factors])
    assert np.all(np.diff(scan[:151]) > 0)      # one rise
    assert np.all(np.diff(scan[150:]) < 0)      # then one fall
    detuned = (1 + root)**2 / (1 + ratio + root * (factors + 1 / factors))
    assert np.allclose(scan / window_num, detuned, rtol=1e-7)
small_tmr = 1e-3
small_window = window(1.0, 1000.0, 1000.0 * (1 + small_tmr), 1000.0)
assert abs(small_window / (small_tmr / 4) - 1) < 2e-3

# ---------- worked example: rough values for a CoFeB/MgO junction ----------
diameter = 40e-9            # m
ra_product = 5e-12          # ohm m^2
tmr = 1.5
supply = 0.1                # V
temperature = 300.0         # K
area = np.pi * diameter**2 / 4
r_p = ra_product / area
r_ap = r_p * (1 + tmr)
s = np.sqrt(r_ap / r_p)
load = np.sqrt(r_p * r_ap)
v_p = node_voltage(supply, r_p, load)
v_ap = node_voltage(supply, r_ap, load)
dv = v_ap - v_p
i_p, i_ap = v_p / r_p, v_ap / r_ap
assert abs(dv / (supply * (s - 1) / (s + 1)) - 1) < 1e-10
assert abs((v_p + v_ap) / supply - 1) < 1e-10   # symmetric about V/2
dv_double = window(supply, r_p, r_ap, 2 * load)
dv_half = window(supply, r_p, r_ap, load / 2)
assert abs(dv_double / dv_half - 1) < 1e-10


def log_sensitivity(junction, load_value):
    """dv/dln(R) by a central difference on the circuit solution."""
    h = 1e-4
    up = node_voltage(supply, junction * np.exp(h), load_value)
    down = node_voltage(supply, junction * np.exp(-h), load_value)
    return (up - down) / (2 * h)


sensitivity = supply * s / (1 + s)**2
for state in (r_p, r_ap):
    assert abs(log_sensitivity(state, load) / sensitivity - 1) < 1e-6
assert abs(log_sensitivity(r_p, 2 * load)
           / log_sensitivity(r_ap, 2 * load) - 1) > 0.1

# ---------- fixed parallel-state current instead of fixed supply ----------
loads = load * np.logspace(-2, 4, 61)
fixed_current = np.array([window(i_p * (r_p + x), r_p, r_ap, x)
                          for x in loads])
assert np.all(np.diff(fixed_current) > 0)       # no interior maximum
assert np.allclose(fixed_current,
                   i_p * loads * (r_ap - r_p) / (r_ap + loads), rtol=1e-7)
dv_source = i_p * (r_ap - r_p)
assert abs(fixed_current[-1] / dv_source - 1) < 1e-3
supply_ten = i_p * (r_p + 10 * load)
dv_ten = window(supply_ten, r_p, r_ap, 10 * load)

# ---------- neglected: access transistor in the sensed branch ----------
r_t = 2000.0                # ohm, rough
dv_t = window(supply, r_p, r_ap, load, r_t)
load_t = np.sqrt((r_p + r_t) * (r_ap + r_t))
load_t_num, dv_t_best = best_load(
    lambda x: window(supply, r_p, r_ap, x, r_t), load)
assert abs(load_t_num / load_t - 1) < 1e-4

# ---------- neglected: heat and bias dependence of TMR ----------
hot = 358.15                # K, equal to 85 C
tmr_hot = 1.2               # rough
dv_hot = window(supply, r_p, r_p * (1 + tmr_hot), load)
v_half = 0.5                # V, bias that halves TMR, rough


def biased_window(load_value, tmr_zero, transistor, half_bias):
    """Window when R_AP depends on the junction's own voltage."""
    def resistance(v):
        return r_p * (1 + tmr_zero / (1 + (v / half_bias)**2))

    def mismatch(v):
        r = resistance(v)
        return v - supply * r / (r + load_value + transistor)
    v_junction = brentq(mismatch, 0.0, supply, xtol=1e-15)
    current = v_junction / resistance(v_junction)
    return (supply - current * load_value
            - node_voltage(supply, r_p, load_value, transistor))


assert abs(biased_window(load, tmr, 0.0, 1e6) / dv - 1) < 1e-8
assert abs(biased_window(load, tmr, r_t, 1e6) / dv_t - 1) < 1e-8
dv_bias = biased_window(load, tmr, 0.0, v_half)
load_bias, _ = best_load(
    lambda x: biased_window(x, tmr, 0.0, v_half), load)
dv_all = biased_window(load, tmr_hot, r_t, v_half)
loss_t, loss_hot, loss_bias, loss_all = (
    100 * (1 - x / dv) for x in (dv_t, dv_hot, dv_bias, dv_all))
assert loss_all > loss_t > loss_hot > loss_bias > 0

# ---------- neglected: spread, noise and settling ----------
spread = 0.05               # relative standard deviation of R, rough
sigma_v = spread * sensitivity
c_line = 50e-15             # F, rough bit-line capacitance
g_node = 1 / r_ap + 1 / load
tau = c_line / g_node
x_bias = q_e * v_ap / (2 * k_B * temperature)
noise_junction = 2 * q_e * i_ap / np.tanh(x_bias)
noise_load = 4 * k_B * temperature / load
noise_total = noise_junction + noise_load


def integrated_noise(current_density):
    """Node voltage variance by integration over all frequencies."""
    f0 = g_node / (2 * np.pi * c_line)
    return quad(lambda x: f0 * current_density
                / (g_node**2 + (2 * np.pi * f0 * x * c_line)**2),
                0, np.inf, epsabs=0, epsrel=1e-9)[0]


variance = noise_total / (4 * g_node * c_line)
assert abs(integrated_noise(noise_total) / variance - 1) < 1e-7
thermal_variance = k_B * temperature / c_line
assert abs(integrated_noise(4 * k_B * temperature * g_node)
           / thermal_variance - 1) < 1e-7
# Time is scaled by 1 ps and voltage by the supply in this integration.
charging = solve_ivp(
    lambda t, v: 1e-12 * ((1 - v) / load - v / r_ap) / c_line,
    (0, tau / 1e-12), [0.0], rtol=1e-9, atol=1e-12)
assert abs(charging.y[0, -1] * supply / v_ap - (1 - np.exp(-1))) < 1e-6

# ---------- neglected: accidental switching and breakdown ----------
stability = 60.0            # barrier / (k_B T) at 300 K, rough
j_c = 3e10                  # A/m^2, rough critical current density
i_c = j_c * area
attempt_rate = 1e9          # 1/s, rough
read_time = 10e-9           # s
v_breakdown = 1.0           # V, rough
angle = np.linspace(0, np.pi, 200001)
for fraction in (0.0, i_p / i_c, 0.6):
    energy = np.sin(angle)**2 + 2 * fraction * np.cos(angle)
    assert abs(energy.max() - energy[0] - (1 - fraction)**2) < 1e-8


def disturb(current, barrier):
    rate = attempt_rate * np.exp(-barrier * (1 - current / i_c)**2)
    return -np.expm1(-rate * read_time)


p_cold = disturb(i_p, stability)
p_hot = disturb(i_p, stability * temperature / hot)
p_double = disturb(2 * i_p, stability)
assert p_cold < p_hot < p_double

# ---------- output ----------
print(f"Diameter: {diameter*1e9:.0f} nm; area: {area*1e18:.1f} nm2")
print(f"Resistance-area product: {ra_product*1e12:.1f} ohm um2")
print(f"TMR: {100*tmr:.0f} %; supply: {supply*1e3:.0f} mV")
print(f"Temperature: {temperature:.0f} K")
print(f"R_P: {r_p:.1f} ohm")
print(f"R_AP: {r_ap:.1f} ohm")
print(f"s = sqrt(R_AP/R_P): {s:.5f}")
print(f"Optimum load: {load:.1f} ohm")
print(f"Read voltage, P: {v_p*1e3:.3f} mV")
print(f"Read voltage, AP: {v_ap*1e3:.3f} mV")
print(f"Maximum difference: {dv*1e3:.3f} mV")
print(f"Maximum difference / supply: {dv/supply:.5f}")
print(f"Half difference: {dv*500:.3f} mV")
print(f"Current, P: {i_p*1e6:.3f} uA; AP: {i_ap*1e6:.3f} uA")
print(f"Difference at half load: {dv_half*1e3:.3f} mV")
print(f"Difference at double load: {dv_double*1e3:.3f} mV")
print(f"Loss at half or double load: {100*(1-dv_double/dv):.2f} %")
for t in (1.0, 2.0, 3.0):
    _, best = best_load(lambda x: window(1.0, r_p, r_p*(1+t), x), r_p)
    print(f"Max difference / supply at TMR {100*t:.0f} %: {best:.4f}")
print(f"Same P current, ideal source: {dv_source*1e3:.3f} mV")
print(f"Same P current, 10x load: {dv_ten*1e3:.3f} mV")
print(f"Supply needed for 10x load: {supply_ten*1e3:.1f} mV")
print(f"Transistor resistance: {r_t:.0f} ohm")
print(f"Difference with transistor: {dv_t*1e3:.3f} mV")
print(f"Loss from transistor: {loss_t:.2f} %")
print(f"Optimum load with transistor: {load_t:.1f} ohm")
print(f"Difference at that load: {dv_t_best*1e3:.3f} mV")
print(f"Hot case: {hot:.2f} K, TMR {100*tmr_hot:.0f} %")
print(f"Difference when hot: {dv_hot*1e3:.3f} mV")
print(f"Loss from heat: {loss_hot:.2f} %")
print(f"Bias that halves TMR: {v_half:.2f} V")
print(f"Difference with bias effect: {dv_bias*1e3:.3f} mV")
print(f"Loss from bias effect: {loss_bias:.2f} %")
print(f"Optimum load with bias effect: {load_bias:.0f} ohm")
print(f"Difference, all three effects: {dv_all*1e3:.3f} mV")
print(f"Loss, all three effects: {loss_all:.2f} %")
print(f"Resistance spread (1 sigma): {100*spread:.0f} %")
print(f"Sensitivity dv/dlnR: {sensitivity*1e3:.3f} mV")
print(f"Voltage spread (1 sigma): {sigma_v*1e3:.3f} mV")
print(f"Half difference / voltage spread: {dv/2/sigma_v:.2f}")
print(f"Bit-line capacitance: {c_line*1e15:.0f} fF")
print(f"Settling time constant, AP: {tau*1e9:.3f} ns")
print(f"Thermal noise alone, rms: {thermal_variance**0.5*1e3:.3f} mV")
print(f"Thermal and shot noise, rms: {variance**0.5*1e3:.3f} mV")
print(f"Breakdown voltage: {v_breakdown:.1f} V")
print(f"AP voltage / breakdown voltage: {v_ap/v_breakdown:.4f}")
print(f"Critical current density: {j_c*1e-10:.1f} MA/cm2")
print(f"Critical current: {i_c*1e6:.2f} uA; I_P/I_c: {i_p/i_c:.4f}")
print(f"Barrier/(k_B T) at 300 K: {stability:.0f}")
print(f"Attempt rate: {attempt_rate*1e-9:.0f} per ns")
print(f"Read time: {read_time*1e9:.0f} ns")
print(f"Switching chance per read, 300 K: {p_cold:.1e}")
print(f"Switching chance per read, hot: {p_hot:.1e}")
print(f"Switching chance, doubled supply, 300 K: {p_double:.1e}")
print("success")
```

Printed output:

```
Diameter: 40 nm; area: 1256.6 nm2
Resistance-area product: 5.0 ohm um2
TMR: 150 %; supply: 100 mV
Temperature: 300 K
R_P: 3978.9 ohm
R_AP: 9947.2 ohm
s = sqrt(R_AP/R_P): 1.58114
Optimum load: 6291.2 ohm
Read voltage, P: 38.743 mV
Read voltage, AP: 61.257 mV
Maximum difference: 22.515 mV
Maximum difference / supply: 0.22515
Half difference: 11.257 mV
Current, P: 9.737 uA; AP: 6.158 uA
Difference at half load: 20.127 mV
Difference at double load: 20.127 mV
Loss at half or double load: 10.61 %
Max difference / supply at TMR 100 %: 0.1716
Max difference / supply at TMR 200 %: 0.2679
Max difference / supply at TMR 300 %: 0.3333
Same P current, ideal source: 58.114 mV
Same P current, 10x load: 50.180 mV
Supply needed for 10x load: 651.3 mV
Transistor resistance: 2000 ohm
Difference with transistor: 16.778 mV
Loss from transistor: 25.48 %
Optimum load with transistor: 8451.7 ohm
Difference at that load: 17.136 mV
Hot case: 358.15 K, TMR 120 %
Difference when hot: 19.441 mV
Loss from heat: 13.65 %
Bias that halves TMR: 0.50 V
Difference with bias effect: 22.305 mV
Loss from bias effect: 0.93 %
Optimum load with bias effect: 6360 ohm
Difference, all three effects: 14.255 mV
Loss, all three effects: 36.69 %
Resistance spread (1 sigma): 5 %
Sensitivity dv/dlnR: 23.733 mV
Voltage spread (1 sigma): 1.187 mV
Half difference / voltage spread: 9.49
Bit-line capacitance: 50 fF
Settling time constant, AP: 0.193 ns
Thermal noise alone, rms: 0.288 mV
Thermal and shot noise, rms: 0.311 mV
Breakdown voltage: 1.0 V
AP voltage / breakdown voltage: 0.0613
Critical current density: 3.0 MA/cm2
Critical current: 37.70 uA; I_P/I_c: 0.2583
Barrier/(k_B T) at 300 K: 60
Attempt rate: 1 per ns
Read time: 10 ns
Switching chance per read, 300 K: 4.6e-14
Switching chance per read, hot: 9.8e-12
Switching chance, doubled supply, 300 K: 8.1e-06
success
```
